# Reading oxide traps from the 1/f noise of a MoS₂ transistor

## The problem

A model transistor has a MoS₂ channel on SiO₂, gated through that oxide. Its drain current fluctuates because electrons tunnel between the channel and traps in the oxide. From the noise spectrum we want the tunnelling length, the trap density, and the shortest and longest trapping times.

The readings below were made up for this exercise and rounded as data are. The temperature is 300 K, the channel width $W$ is 5 µm, the length $L$ is 2 µm, and the gate capacitance per area $C_{ox}$ is 0.0012 F/m². The drain voltage is low and the same at both bias points.

Let $S_I(f)$ be the one-sided spectral density of the drain current $I$, after subtraction of the frequency-independent background. The product $fS_I/I^2$ has no unit. Plotted against frequency it has a single maximum, called $P$.

| Reading | Bias 1 | Bias 2 |
|---|---|---|
| $I$ (µA) | 2.0 | 3.1 |
| $g_m=\partial I/\partial V_G$ (µA/V) | 1.0 | 1.1 |
| $P$ | 2.3 × 10⁻⁸ | 1.2 × 10⁻⁸ |

At bias 1 the product falls to $P/2$ at $f_L$ = 0.80 Hz on the low side and at $f_H$ = 14 kHz on the high side.

The relative standard errors are 6 % for each $P$, 2 % for each $g_m$, 3 % for $C_{ox}$ and 10 % for each of $f_L$ and $f_H$. These errors are independent. The other readings are taken as free of error.

One length must come from outside the spectrum: the traps fill a layer of the oxide whose thickness $d$ is assumed to be 1.0 nm.

## Premises of the model

1. Traps act independently and exchange electrons with the channel only. Their density $N_t$, per volume and per energy, is uniform in the layer and constant over the energies that contribute.
2. A trap at depth $x$ relaxes with the time $\tau=\tau_0e^{x/\lambda}$, whatever its energy. The layer runs from $x_1$ to $x_2=x_1+d$, so its times run from $\tau_1$ to $\tau_2$, with
$$\Lambda\equiv\ln\frac{\tau_2}{\tau_1}=\frac d\lambda .$$
3. Trapped charge acts as if it sat at the oxide–channel interface. The channel is uniform, and the current responds to this charge as it does to the equivalent change of gate voltage. Trapping causes no separate mobility fluctuation.

## From one trap to the spectrum

**One trap.** Let $p$ be the mean occupation. The occupation is 0 or 1, so its variance is $p(1-p)$, and its correlation decays as $e^{-|t|/\tau}$. With $\omega=2\pi f$, the one-sided spectrum is
$$4p(1-p)\int_0^\infty e^{-t/\tau}\cos\omega t\,dt=p(1-p)\frac{4\tau}{1+\omega^2\tau^2}.$$

**All energies.** For the Fermi function $p(E)$, we have $p(1-p)=-k_BT\,dp/dE$. Integration over energy therefore gives $k_BT$. Traps within a few $k_BT$ of the Fermi level supply the fluctuation.

**All depths.** Since $dx=\lambda\,d\tau/\tau$, equal steps in depth give the weight $1/\tau$ to the relaxation times. The number $N$ of trapped electrons has the spectrum
$$S_N=N_tk_BT\,WL\lambda\int_{\tau_1}^{\tau_2}\frac{4\tau}{1+\omega^2\tau^2}\frac{d\tau}{\tau}
=\frac{2N_tk_BT\,WL\lambda}{\pi f}\left[\arctan\omega\tau_2-\arctan\omega\tau_1\right].$$

**From charge to current.** A change $\delta N$ shifts the flat-band voltage by $\delta V_{fb}=q\,\delta N/(WLC_{ox})$, where $q$ is the elementary charge. The current changes by $\delta I=-g_m\delta V_{fb}$. Hence
$$\frac{S_I}{I^2}=\left(\frac{g_m}{I}\right)^2S_{V_{fb}},\qquad S_{V_{fb}}=\frac{q^2S_N}{(WLC_{ox})^2}.$$

**The 1/f law.** For $\omega\tau_1\to0$ and $\omega\tau_2\to\infty$ the bracket tends to $\pi/2$, so that
$$S_{V_{fb}}\to\frac Af,\qquad A=\frac{q^2k_BT\,\lambda N_t}{WLC_{ox}^2}.$$
The variance of the trapped number is $\langle\delta N^2\rangle=N_tk_BT\,WLd$. In the same limit, $S_N\to\langle\delta N^2\rangle/(f\Lambda)$.

The height of the 1/f region thus fixes the product $\lambda N_t$. To separate the two factors we need the cutoffs.

## A closed form that can be inverted

Define the centre frequency $f_0=1/(2\pi\sqrt{\tau_1\tau_2})$ and the logarithmic distance from it, $y=\ln(f/f_0)$. Then $\omega\tau_2=e^{y+\Lambda/2}$ and $\omega\tau_1=e^{y-\Lambda/2}$. The subtraction formula for the arctangent gives
$$fS_{V_{fb}}=\frac{2A}{\pi}\arctan\frac{\sinh(\Lambda/2)}{\cosh y}.$$

This curve is symmetric in $y$ and has its maximum at $y=0$. The two half-value points therefore lie at $\pm y_h$, and
$$f_0=\sqrt{f_Lf_H},\qquad y_h=\tfrac12\ln\frac{f_H}{f_L}.$$

At half the maximum, the arctangent is half of $\theta=\arctan\sinh(\Lambda/2)$. The identity $\tan(\theta/2)=\tanh(\Lambda/4)$ turns the half-value condition into
$$\cosh y_h=\frac{\sinh(\Lambda/2)}{\tanh(\Lambda/4)}=1+\cosh\frac\Lambda2 .$$

So the width of the curve gives the range of trapping times:
$$\Lambda=2\,\mathrm{arcosh}(\cosh y_h-1).$$

A single relaxation time has $\Lambda=0$ and hence $f_H/f_L=(2+\sqrt3)^2$, which is 13.9. The model cannot give a smaller ratio. The data give 1.75 × 10⁴, so they require a spread of times.

## Inferring the parameters

**Step 1: the times.** The half-value frequencies give $f_0$ = 106 Hz and $\Lambda$ = 9.74. From
$$\tau_{1,2}=\frac{e^{\mp\Lambda/2}}{2\pi f_0}$$
we get $\tau_1$ = 11.5 µs and $\tau_2$ = 0.196 s.

**Step 2: the tunnelling length.** With the assumed layer thickness, $\lambda=d/\Lambda$ = 0.103 nm.

**Step 3: the voltage noise.** Dividing $P$ by $(g_m/I)^2$ refers the noise to the flat-band voltage. The maximum of the closed form then gives
$$A=\frac{\pi P}{2\arctan\sinh(\Lambda/2)}\left(\frac I{g_m}\right)^2 .$$
The result is $A$ = 9.29 × 10⁻⁸ V². At its maximum, $fS_{V_{fb}}$ reaches the fraction 0.990 of $A$, and the formula for $A$ corrects for the missing part.

**Step 4: the trap density.** Solving the definition of $A$ for $N_t$ gives
$$N_t=\frac{AWLC_{ox}^2}{q^2k_BT\lambda}=\frac{AWLC_{ox}^2\Lambda}{q^2k_BTd}.$$
Its value is 1.96 × 10¹⁹ cm⁻³ eV⁻¹.

**Step 5: the barrier.** Suppose further that the barrier is rectangular, with height $\Phi$ and tunnelling mass $m_t$, and that $1/\tau$ follows the electron's probability density in it. This density decays as $e^{-2\kappa x}$ with $\kappa=\sqrt{2m_t\Phi}/\hbar$. Therefore $\lambda=1/(2\kappa)$ and
$$m_t\Phi=\frac{\hbar^2}{8\lambda^2}.$$
In units of the free-electron mass $m_e$, the model gives $(m_t/m_e)\Phi$ = 0.904 eV. The noise yields this product, not the mass and height separately.

## How the errors carry through

Let $s_P$, $s_g$, $s_C$ and $s_f$ be the relative standard errors of the readings, treated to first order.

**Width of the time range.** Differentiating $\cosh y_h=1+\cosh(\Lambda/2)$ gives
$$d\Lambda=2K\,dy_h,\qquad K=\frac{\sinh y_h}{\sinh(\Lambda/2)}.$$
Since $2\,dy_h=d\ln f_H-d\ln f_L$, the standard error of $\Lambda$ is
$$\sigma_\Lambda=\sqrt2\,K s_f .$$

**Tunnelling length and barrier.** At fixed $d$, the relative error of $\lambda$ is $\sigma_\Lambda/\Lambda$. That of $m_t\Phi$ is twice as large, because $m_t\Phi\propto\lambda^{-2}$.

**Times.** Inserting the differentials of $f_0$ and $\Lambda$ gives
$$d\ln\tau_2=-\frac{1+K}{2}\,d\ln f_L-\frac{1-K}{2}\,d\ln f_H .$$
For $\tau_1$ the two coefficients are exchanged. Each time therefore has the relative error $s_f\sqrt{(1+K^2)/2}$.

**Trap density.** $N_t$ varies as $P\,g_m^{-2}C_{ox}^2\Lambda/\arctan\sinh(\Lambda/2)$. Its logarithmic derivative with respect to $\Lambda$ is
$$G=\frac1\Lambda-\frac{1}{2\cosh(\Lambda/2)\arctan\sinh(\Lambda/2)} .$$
The independent contributions add in squares:
$$s_{N_t}^2=s_P^2+(2s_g)^2+(2s_C)^2+(G\sigma_\Lambda)^2 .$$

The four terms under the squares are:

| Source | Contribution to the error of $N_t$ (%) |
|---|---|
| Noise maximum, $s_P$ | 6 |
| Transconductance, $2s_g$ | 4.0 |
| Capacitance, $2s_C$ | 6.0 |
| Half-value frequencies, $G\sigma_\Lambda$ | 1.4 |

The frequencies have the largest relative errors of all readings, yet they contribute least to the error of $N_t$. They enter it through $\Lambda$, which depends on the logarithm of their ratio.

| Inferred quantity | Value | Relative standard error (%) |
|---|---|---|
| $\tau_1$ (µs) | 12 | 10 |
| $\tau_2$ (s) | 0.20 | 10 |
| $\lambda$ (nm) | 0.103 | 1.5 |
| $N_t$ (cm⁻³ eV⁻¹) | 2.0 × 10¹⁹ | 9.5 |
| $(m_t/m_e)\Phi$ (eV) | 0.904 | 2.9 |

**The assumed thickness.** The errors of $\lambda$, $N_t$ and $m_t\Phi$ hold at fixed $d$. If $d$ is changed, $\lambda$ scales as $d$, $N_t$ as $1/d$ and $m_t\Phi$ as $1/d^2$. The times and the product $\lambda N_t$ stay the same.

The variance of the trapped number also stays the same, because $N_td$ does. Its square root is 71.2 electrons. Integrating $S_{V_{fb}}$ over all frequencies gives the variance $A\Lambda$, which corresponds to a root-mean-square flat-band fluctuation of 0.951 mV.

## Testing the model at the second bias

Bias 2 has not been used so far. If $N_t$, $\tau_1$ and $\tau_2$ are the same at both biases, so is $S_{V_{fb}}$, and the maxima must obey
$$\frac{P_2}{P_1}=\left(\frac{g_{m2}/I_2}{g_{m1}/I_1}\right)^2 .$$

This predicts $P_2$ = 1.16 × 10⁻⁸, against the reading 1.2 × 10⁻⁸. The logarithm of reading over prediction contains two noise maxima and two transconductances, so its standard error is $\sqrt{2s_P^2+8s_g^2}$, or 10 %. The deviation found is 3.5 %, which is less than one standard error. The two bias points are thus consistent with one common flat-band noise.

The test does not check $C_{ox}$ or $d$, since both cancel from the ratio. An error in either would change the inferred trap density and leave this agreement intact.